# How Lorentzian and Gaussian line widths combine in a Voigt profile: test program

```python
# Result under test: for independent broadening mechanisms, Lorentzian widths add,
# Gaussian widths add in quadrature, and a mixed (Voigt) line has approximately
#   f_V = 0.5346 f_L + sqrt(0.2166 f_L^2 + f_G^2),
# where f_L, f_G, f_V are the Lorentzian, Gaussian and total full widths at half
# maximum (FWHM). Frequencies are ordinary frequencies, in GHz in the example.
# The exact width is found from the half-maximum condition of the Voigt profile.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import fftconvolve
from scipy.special import dawsn, voigt_profile

LN2 = np.log(2.0)
A_PUB, B_PUB = 0.5346, 0.2166


def exact_width(f_l, f_g):
    sigma = f_g / np.sqrt(8 * LN2)
    gamma = f_l / 2
    half_peak = voigt_profile(0.0, sigma, gamma) / 2
    half_width = brentq(lambda x: voigt_profile(x, sigma, gamma) - half_peak,
                        0.0, f_l + f_g, xtol=1e-14, rtol=1e-14)
    return 2 * half_width


def formula_width(f_l, f_g):
    return A_PUB * f_l + np.sqrt(B_PUB * f_l**2 + f_g**2)


def grid_width(x, profile):
    """FWHM of a symmetric sampled profile, by linear interpolation."""
    centre = len(x) // 2
    right = profile[centre:]
    target = right[0] / 2
    j = int(np.argmax(right < target))
    fraction = (right[j - 1] - target) / (right[j - 1] - right[j])
    return 2 * (x[centre + j - 1] + fraction * (x[1] - x[0]))


# Random phase interruptions: average coherence after one mean collision time.
rng = np.random.default_rng(12)
samples = 200000
arrivals = np.cumsum(rng.exponential(1.0, (samples, 12)), axis=1)
kicks = rng.uniform(0, 2 * np.pi, (samples, 12))
total_phase = np.sum(kicks * (arrivals < 1.0), axis=1)
coherence = np.mean(np.cos(total_phase))
# The statistical standard error is below 0.002.
assert abs(coherence - np.exp(-1.0)) < 0.008

# Spectrum of a doubly damped coherence: its half width is the sum of the rates.
rate_1, rate_2 = 0.7, 1.6


def damped(t):
    return np.exp(-rate_1 * t) * np.exp(-rate_2 * t)


spectrum_peak = quad(damped, 0, np.inf)[0]
spectral_half_width = brentq(
    lambda w: quad(damped, 0, np.inf, weight='cos', wvar=w)[0]
    - spectrum_peak / 2, 0.5, 6.0)
assert abs(spectral_half_width - (rate_1 + rate_2)) < 1e-6

# Behaviour near the two pure profiles.
x0 = np.sqrt(LN2)
slope_gauss = (4 * x0 * dawsn(x0) - 1) / (np.sqrt(np.pi) * x0)
slope_numeric = (exact_width(1e-4, 1.0) - 1) / 1e-4
assert abs(slope_numeric - slope_gauss) < 1e-4
coef_lorentz = 3 / (4 * LN2)
coef_numeric = (exact_width(1.0, 0.01) - 1) / 0.01**2
assert abs(coef_numeric - coef_lorentz) < 2e-3
a_lorentz = 1 - 2 * LN2 / 3

# Scan of the width ratio, with f_L + f_G = 1 at every point.
ratio = np.logspace(-3, 3, 1201)
scan_l = ratio / (1 + ratio)
scan_g = 1 / (1 + ratio)
scan_exact = np.array([exact_width(l, g) for l, g in zip(scan_l, scan_g)])
error = formula_width(scan_l, scan_g) / scan_exact - 1
linear_error = (scan_l + scan_g) / scan_exact - 1
quadrature_error = np.hypot(scan_l, scan_g) / scan_exact - 1
assert np.max(np.abs(error)) < 3e-4
assert np.all(linear_error > 0) and np.all(quadrature_error < 0)


def worst_error(a):
    trial = a * scan_l + np.sqrt((1 - a)**2 * scan_l**2 + scan_g**2)
    return np.max(np.abs(trial / scan_exact - 1))


best = minimize_scalar(worst_error, bounds=(0.50, 0.57), method='bounded',
                       options={'xatol': 1e-8})
assert slope_gauss < best.x < a_lorentz
assert abs(best.x - A_PUB) < 1e-3

# Worked example: four independent mechanisms.
mass_u, wavelength_nm, temperature = 40.0, 500.0, 600.0
lifetime_ns, collision_time_ns, instrument = 10.0, 0.4, 0.8
mass = mass_u * const.atomic_mass
wavelength = wavelength_nm * 1e-9
natural = 1 / (2 * np.pi * lifetime_ns)
collisional = 1 / (np.pi * collision_time_ns)
doppler = np.sqrt(8 * LN2 * const.k * temperature / mass) / wavelength / 1e9
f_l = natural + collisional
f_g = np.hypot(doppler, instrument)

step = 0.002
x = np.arange(-20000, 20001) * step
velocity = x * 1e9 * wavelength
p_doppler = np.exp(-mass * velocity**2 / (2 * const.k * temperature))
p_instrument = np.exp(-4 * LN2 * (x / instrument)**2)
# Lorentzian shapes from the angular-frequency response of each damping rate.
omega = 2 * np.pi * x
decay_rate = 1 / (2 * lifetime_ns)
collision_rate = 1 / collision_time_ns
p_natural = decay_rate / (decay_rate**2 + omega**2)
p_collision = collision_rate / (collision_rate**2 + omega**2)
lorentz_line = fftconvolve(p_natural, p_collision, mode='same')
gauss_line = fftconvolve(p_doppler, p_instrument, mode='same')
full_line = fftconvolve(lorentz_line, gauss_line, mode='same')
grid_l = grid_width(x, lorentz_line)
grid_g = grid_width(x, gauss_line)
grid_v = grid_width(x, full_line)
f_v = exact_width(f_l, f_g)
f_formula = formula_width(f_l, f_g)
# Tolerance covers linear interpolation and the finite frequency window.
assert abs(grid_width(x, p_doppler) / doppler - 1) < 3e-5
assert abs(grid_l / f_l - 1) < 3e-5
assert abs(grid_g / f_g - 1) < 3e-5
assert abs(grid_v / f_v - 1) < 3e-5
assert abs(f_formula / grid_v - 1) < 3e-4

naive_sum = natural + collisional + doppler + instrument
all_quadrature = np.sqrt(natural**2 + collisional**2 + f_g**2)
subtracted = grid_v - f_g
q = A_PUB**2 - B_PUB
recovered = (A_PUB * grid_v - np.sqrt((A_PUB * grid_v)**2
             - q * (grid_v**2 - f_g**2))) / q
# Inversion magnifies the small relative error of the width formula.
assert abs(recovered / f_l - 1) < 3e-3

print(f"Simulated coherence after one collision time: {coherence:.4f}")
print(f"Predicted coherence exp(-1): {np.exp(-1):.4f}")
print(f"Damping rates in spectrum test: {rate_1}, {rate_2} (arb. units)")
print(f"Angular half width from transform: {spectral_half_width:.6f} (same)")
print(f"x0 = sqrt(ln 2): {x0:.6f}; Dawson D(x0): {dawsn(x0):.6f}")
print(f"Gaussian-end slope c: {slope_gauss:.5f}; numeric: {slope_numeric:.5f}")
print(f"Lorentzian-end coefficient: {coef_lorentz:.5f}; "
      f"numeric: {coef_numeric:.5f}")
print(f"a required at Lorentzian end: {a_lorentz:.5f}")
print(f"Minimax a: {best.x:.5f}; worst error: {100 * best.fun:.4f} %")
print(f"Published coefficients: {A_PUB}, {B_PUB}")
pure_error = A_PUB + np.sqrt(B_PUB) - 1
print(f"Formula error, pure Lorentzian: {100 * pure_error:.6f} %")
print("Scan of f_L/f_G from 0.001 to 1000:")
for name, values in (("highest", error), ("lowest", -error)):
    i = int(np.argmax(values))
    print(f"  {name} formula error: {100 * error[i]:+.4f} % "
          f"at f_L/f_G = {ratio[i]:.3f}")
i = int(np.argmax(linear_error))
print(f"  largest linear-sum error: {100 * linear_error[i]:+.2f} % "
      f"at f_L/f_G = {ratio[i]:.3f}")
i = int(np.argmin(quadrature_error))
print(f"  largest quadrature error: {100 * quadrature_error[i]:+.2f} % "
      f"at f_L/f_G = {ratio[i]:.3f}")
print("With f_G = 1: f_L, exact f_V, formula f_V, formula error in %")
for r in (0.1, 0.2, 0.5, 1.0, 2.0, 5.0):
    w, approx = exact_width(r, 1.0), formula_width(r, 1.0)
    print(f"  {r:.1f}  {w:.5f}  {approx:.5f}  {100 * (approx / w - 1):+.4f}")
print(f"Atom mass: {mass_u:.0f} u; wavelength: {wavelength_nm:.0f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Lifetime: {lifetime_ns:.1f} ns; "
      f"collision time: {collision_time_ns:.1f} ns")
print(f"Thermal speed sqrt(kT/m): "
      f"{np.sqrt(const.k * temperature / mass):.2f} m/s")
print(f"Natural FWHM: {natural:.5f} GHz")
print(f"Collisional FWHM: {collisional:.5f} GHz")
print(f"Doppler FWHM: {doppler:.5f} GHz")
print(f"Instrument FWHM: {instrument:.5f} GHz")
print(f"Lorentzian total: {f_l:.5f} GHz; convolution: {grid_l:.5f} GHz")
print(f"Gaussian total: {f_g:.5f} GHz; convolution: {grid_g:.5f} GHz")
print(f"Full line by direct convolution: {grid_v:.5f} GHz")
print(f"Exact Voigt FWHM: {f_v:.5f} GHz")
print(f"Formula FWHM: {f_formula:.5f} GHz; "
      f"error: {100 * (f_formula / f_v - 1):+.4f} %")
print(f"Sum of all four widths: {naive_sum:.5f} GHz; "
      f"error: {100 * (naive_sum / f_v - 1):+.2f} %")
print(f"All four in quadrature: {all_quadrature:.5f} GHz; "
      f"error: {100 * (all_quadrature / f_v - 1):+.2f} %")
print(f"Lorentzian width by subtraction: {subtracted:.5f} GHz; "
      f"error: {100 * (subtracted / f_l - 1):+.2f} %")
print(f"Lorentzian width by inversion: {recovered:.5f} GHz; "
      f"error: {100 * (recovered / f_l - 1):+.3f} %")
wavelength_width_pm = wavelength**2 * f_v * 1e9 / const.c * 1e12
print(f"Exact FWHM in wavelength: {wavelength_width_pm:.4f} pm")
print("every check passed")
```

Printed output:

```
Simulated coherence after one collision time: 0.3674
Predicted coherence exp(-1): 0.3679
Damping rates in spectrum test: 0.7, 1.6 (arb. units)
Angular half width from transform: 2.300000 (same)
x0 = sqrt(ln 2): 0.832555; Dawson D(x0): 0.536259
Gaussian-end slope c: 0.53255; numeric: 0.53256
Lorentzian-end coefficient: 1.08202; numeric: 1.08188
a required at Lorentzian end: 0.53790
Minimax a: 0.53450; worst error: 0.0215 %
Published coefficients: 0.5346, 0.2166
Formula error, pure Lorentzian: 0.000305 %
Scan of f_L/f_G from 0.001 to 1000:
  highest formula error: +0.0237 % at f_L/f_G = 0.292
  lowest formula error: -0.0198 % at f_L/f_G = 3.273
  largest linear-sum error: +23.67 % at f_L/f_G = 1.567
  largest quadrature error: -14.39 % at f_L/f_G = 0.724
With f_G = 1: f_L, exact f_V, formula f_V, formula error in %
  0.1  1.05438  1.05454  +0.0152
  0.2  1.11100  1.11124  +0.0221
  0.5  1.29378  1.29402  +0.0187
  1.0  1.63760  1.63760  +0.0000
  2.0  2.43573  2.43536  -0.0151
  5.0  5.20663  5.20579  -0.0162
Atom mass: 40 u; wavelength: 500 nm
Temperature: 600 K
Lifetime: 10.0 ns; collision time: 0.4 ns
Thermal speed sqrt(kT/m): 353.15 m/s
Natural FWHM: 0.01592 GHz
Collisional FWHM: 0.79577 GHz
Doppler FWHM: 1.66322 GHz
Instrument FWHM: 0.80000 GHz
Lorentzian total: 0.81169 GHz; convolution: 0.81169 GHz
Gaussian total: 1.84562 GHz; convolution: 1.84562 GHz
Full line by direct convolution: 2.31733 GHz
Exact Voigt FWHM: 2.31733 GHz
Formula FWHM: 2.31781 GHz; error: +0.0209 %
Sum of all four widths: 3.27491 GHz; error: +41.32 %
All four in quadrature: 2.00993 GHz; error: -13.27 %
Lorentzian width by subtraction: 0.47171 GHz; error: -41.89 %
Lorentzian width by inversion: 0.81092 GHz; error: -0.095 %
Exact FWHM in wavelength: 1.9324 pm
every check passed
```
